# The Faulkner-Stocks Bloch spectral function and its ordered-crystal limit, part 2

We seek the averaged spectral weight $A(k,z)=-\pi^{-1}{\rm Im}\,\mathcal G(k,z)$ of a random alloy. Site $R_n$, one per cell $\Omega$, independently carries the real potential $V^\alpha$ with probability $c_\alpha$; $\bar V=\sum c_\alpha V^\alpha$. Units are Rydberg, $\hbar=2m=1$, $H=-\nabla^2+V$, $(z-H)G=\delta$, $z=E+i\eta$, $\eta>0$, $\kappa=\sqrt z$, ${\rm Im}\,\kappa>0$. For $N$ periodic cells with eigenstates $\psi_i$,

$$\mathcal G=\Big\langle\sum_i\frac{w_i(k)}{z-E_i}\Big\rangle,\qquad w_i(k)=\int_\Omega\Big|N^{-1/2}\sum_m e^{-ik\cdot R_m}\psi_i(r+R_m)\Big|^2dr .\tag{2}$$

Row vectors $j,H$ have components $j_lY_L$, $-i\kappa h_lY_L$, with $h_l=j_l+iy_l$, real harmonics $Y_L$ and $L=(l,m)$. $G_0$ is the free Green function, $g^{nm}$ are its structure constants, and $g(k)=\sum_ng^{0n}e^{ik\cdot R_n}$. With $m=t^{-1}$ and $\tau=(m-g)^{-1}$, the regular solution $Z$ equals $jm+H$ outside the potential, and $J$ joins $j$ there:

$$G(r+R_n,r'+R_m)=Z^n(r)\tau^{nm}Z^m(r')^T-\delta_{nm}Z^n(r_<)J^n(r_>)^T .\tag{3}$$

The medium $m^c$ has $\tau^c(k)=[m^c-g(k)]^{-1}$, with site blocks $\tau^{c,0n}$; $b$ holds the blocks between different sites. Define $\Delta^\alpha=m^\alpha-m^c$, $D^\alpha=(1+\tau^{c,00}\Delta^\alpha)^{-1}$, $\tilde D^\alpha=(D^\alpha)^T$, $X^\alpha=-\Delta^\alpha D^\alpha$. Impurities $\alpha$ at 0 and $\beta$ at $n$ give

$$\tau^{0n}=D^\alpha\tau^{c,0n}\big[1-X^\beta\tau^{c,n0}X^\alpha\tau^{c,0n}\big]^{-1}\tilde D^\beta .\tag{6}$$

The CPA requires

$$\sum_\alpha c_\alpha X^\alpha=0\quad\Longleftrightarrow\quad\sum_\alpha c_\alpha D^\alpha=1 .\tag{7}$$

Keeping only $b$ of $W=b+bXb+\dots$ gives

$$\langle G^{00}\rangle\approx\sum_\alpha c_\alpha\big[Z^\alpha D^\alpha\tau^{c,00}Z^{\alpha T}-Z^\alpha J^{\alpha T}\big],\tag{8}$$

$$\langle G^{0n}\rangle\approx Z^c\,\tau^{c,0n}Z^{cT},\qquad Z^c=\sum_\alpha c_\alpha Z^\alpha D^\alpha\quad(n\ne0).\tag{9}$$

With $F^{\alpha\beta}=\int_\Omega Z^{\alpha T}Z^\beta\,dr$ and $S=\sum_\alpha c_\alpha\int_\Omega Z^\alpha J^{\alpha T}dr$,

$$F^c=\sum_\alpha c_\alpha F^{\alpha\alpha}D^\alpha,\qquad F^{cc}=\sum_{\alpha\beta}c_\alpha c_\beta\tilde D^\beta F^{\beta\alpha}D^\alpha=\int_\Omega Z^{cT}Z^c\,dr,\tag{10}$$

$$A(k,z)=-\frac1\pi{\rm Im}\Big\{{\rm Tr}[F^{cc}\tau^c(k)]+{\rm Tr}[(F^c-F^{cc})\tau^{c,00}]-S\Big\}.\tag{11}$$

Two shortcuts use $F^{cc}$ throughout, omitting the second trace, or $F^c$ throughout. At weak disorder and fixed $\eta$ their errors are of second order in the potential difference; that of (11) is of fourth.

### Symbols and results taken from Part I

In Rydberg units, with $z=E+i\eta$ and $\kappa=\sqrt z$, the row vectors $j$, $H$ satisfy $G_0=j(r_<)H(r_>)^T$. Species $\alpha$ has concentration $c_\alpha$, inverse $t$ matrix $m^\alpha$, regular solutions $Z^\alpha$ (equal to $jm^\alpha+H$ outside the potential) and solutions $J^\alpha$ that join $j$. For a configuration, $G^{nm}=Z^n\tau^{nm}Z^{mT}-\delta_{nm}Z^nJ^{nT}$ with $\tau=(m-g)^{-1}$, equation (3). The medium has $\tau^c(k)=[m^c-g(k)]^{-1}$ with zone average $\tau^{c,00}$, and $D^\alpha=[1+\tau^{c,00}(m^\alpha-m^c)]^{-1}$ obeys $\sum c_\alpha D^\alpha=1$, equation (7). With $F^{\alpha\beta}=\int_\Omega Z^{\alpha T}Z^\beta$, $F^c=\sum c_\alpha F^{\alpha\alpha}D^\alpha$, $Z^c=\sum c_\alpha Z^\alpha D^\alpha$, $F^{cc}=\int_\Omega Z^{cT}Z^c$ and $S=\sum c_\alpha\int_\Omega Z^\alpha J^{\alpha T}$, equation (11) reads $A=-\pi^{-1}{\rm Im}\,\mathcal G$, $\mathcal G={\rm Tr}[F^{cc}\tau^c(k)]+{\rm Tr}[(F^c-F^{cc})\tau^{c,00}]-S$.

### The medium in real space and the sign of $A$

The three terms of (11) have no separate sign. That their sum is positive, provided the CPA iteration converges, follows from a second form of the same approximation. Put a non-local symmetric potential $\Sigma(r,r';z)$, confined to the cell, on every site, and let $G_c$ be the resolvent of this periodic system. Let $G^\alpha$ be the resolvent with $V^\alpha$ in place of $\Sigma$ at the origin, and require $\sum c_\alpha G^\alpha=G_c$. Outside the potentials the derivation of (3) used only their confinement and symmetry. The terms with $n\ne m$ also hold inside a cell with a non-local potential, because with the source in another cell $G$ is there a combination of the regular solutions. These parts apply with a regular solution $Z^\Sigma$ and a matrix $m^c$ for $\Sigma$. The inward continuation of the term $ZJ^T$ needs a local potential, and it is used below only at the origin with $V^\alpha$. For $r$ in cell 0 and $r'$ in cell $n\neq0$, $G^\alpha=Z^\alpha D^\alpha\tau^{c,0n}Z^{\Sigma T}$ and $G_c=Z^\Sigma\tau^{c,0n}Z^{\Sigma T}$. The requirement gives $Z^\Sigma=Z^c$, provided the blocks $\tau^{c,0n}$ together reach all channels, and the coefficient of $H$ outside the potential gives (7). Then (9) is $G_c^{0n}$, and (8) is $\sum c_\alpha G^{\alpha,00}=G_c^{00}$. Hence $\mathcal G(k,z)={\rm tr}\,(z-H_k-\Sigma)^{-1}$, with $H_k=-\nabla^2$ on the cell under Bloch boundary conditions.

Represent the operators on a grid, as finite matrices, and write ${\rm Im}\,K=(K-K^\dagger)/2i$. For invertible $K$,

$$-{\rm Im}\,K^{-1}=K^{-1\dagger}({\rm Im}\,K)K^{-1},$$

since $K^{-1\dagger}(K-K^\dagger)K^{-1}=K^{-1\dagger}-K^{-1}$. Let $\Gamma$ be the cell-0 block of the resolvent $G$ with cell 0 emptied and $\Sigma$ elsewhere. If ${\rm Im}\,\Sigma\le0$, then ${\rm Im}\,G^{-1}\ge\eta$, so $-{\rm Im}\,\Gamma\ge\eta(G^\dagger G)_{00}\ge\eta\,\Gamma^\dagger\Gamma$, and the identity applied to $K^{-1}=\Gamma$ gives $B\equiv{\rm Im}\,\Gamma^{-1}\ge\eta$. Now form $G_\alpha=(\Gamma^{-1}-V^\alpha)^{-1}$, $\bar G=\sum c_\alpha G_\alpha$ and the new $\Sigma'=\Gamma^{-1}-\bar G^{-1}$. Each $V^\alpha$ is real, so $-{\rm Im}\,G_\alpha=G_\alpha^\dagger BG_\alpha$, and

$$-{\rm Im}\,\bar G=\bar G^\dagger B\bar G+\sum_\alpha c_\alpha(G_\alpha-\bar G)^\dagger B(G_\alpha-\bar G)\ \ge\ \bar G^\dagger B\bar G ,$$

the cross terms vanishing because $\sum c_\alpha(G_\alpha-\bar G)=0$. Therefore ${\rm Im}\,\bar G^{-1}\ge B$ and ${\rm Im}\,\Sigma'\le0$. Every iterate keeps the sign. If the iteration converges, ${\rm Im}(z-H_k-\Sigma)\ge\eta$, and the identity gives $A>0$. Convergence is not shown here.

This iteration has a closed form in channel space. The emptied medium is described by $\omega=m^c-(\tau^{c,00})^{-1}$, and $D^\alpha\tau^{c,00}=[\Delta^\alpha+(\tau^{c,00})^{-1}]^{-1}=(m^\alpha-\omega)^{-1}$. Outside the potential the coefficient of $H(r)H(r')^T$ in a site-diagonal Green function is $\tau^{00}$, so averaging $G_\alpha$ averages these matrices:

$$m^c_{\rm new}=\omega+\Big[\sum_\alpha c_\alpha(m^\alpha-\omega)^{-1}\Big]^{-1}.\tag{12}$$

The start $\omega=0$, the averaged $t$ matrix, is the case of free surroundings, for which $B\ge\eta$ holds. If (12) converges from this start and no channels are dropped, as in the model below, the result has $A>0$; the argument does not cover a cutoff in $l$. The two shortcuts of Part I are not resolvent traces, and the argument does not cover them.

### The real axis

For $E>0$ and $\eta\to0$, $H=\lambda j+N$ with $\lambda=-i\kappa$ and the real functions $N_L=\kappa y_lY_L$. The regular solutions of a real equation can be chosen real, $\Phi=jP+NQ$ outside with real matrices $P,Q$. Rewriting, $\Phi=j(P-\lambda Q)+HQ$, so $Z=\Phi Q^{-1}$ is real and $m+\lambda=PQ^{-1}$ is real and symmetric. $J$ joins a real function and is real. Thus ${\rm Im}\,S=0$ on the real axis and the last term of (11) drops. Where $m^\alpha$ is finite, $S$ is analytic in $z$ channel by channel, and ${\rm Im}\,S=O(\eta)$; at finite $\eta$ the term has to be kept.

The Bloch sum of $G_0$, from its Fourier integral, is $|\Omega|^{-1}\sum_Ke^{i(k+K)\cdot(r-r')}/(z-|k+K|^2)$, a Hermitian kernel at real $E$ away from the free-electron poles $E=|k+K|^2$. It also equals $jg(k)j^T+j(r_<)H(r_>)^T=j[g(k)+\lambda]j^T+j(r_<)N(r_>)^T$. The last term is real and symmetric, so $g(k)+\lambda$ is Hermitian. For a real potential on every site the KKR matrix $M(k,E)=m-g(k)=(m+\lambda)-(g+\lambda)$ is Hermitian.

### The ordered crystal

Let all species be identical, or let one concentration be 1. Then (12) returns $m^c=m$ at once, so $\Delta=0$, $X=0$, $D=1$ and $W=b$: no term was dropped in Part I. Since $\sum c_\alpha=1$, $F^c=F^{cc}=F$, and

$$\mathcal G(k,z)={\rm Tr}[F\,M(k,z)^{-1}]-S .$$

One route to the peaks is (2). For a Bloch state $\psi_{nq}$ normalised in the box, the sum over $m$ gives $N^{1/2}\delta_{kq}\psi_{nq}(r)$, and $N\int_\Omega|\psi_{nq}|^2=1$, so $w=\delta_{kq}$ and

$$A(k,z)=\sum_n\frac{\eta/\pi}{(E-E_{nk})^2+\eta^2}\ \longrightarrow\ \sum_n\delta(E-E_{nk}).\tag{13}$$

Each Lorentzian has unit area and full width $2\eta$, which gives the limit.

An implementer also needs to see how the unit weight arises from $F$ and $M$. The Bloch sum $G_k(r,r')=Z(r)M^{-1}Z(r')^T-Z(r_<)J(r_>)^T$ is the resolvent of a self-adjoint operator on the cell, and its poles are simple. Take a band energy $E_n>0$ at which $m$ and $g(k)$ are finite. The second term is analytic there and the components of $Z$ are linearly independent functions, so $M^{-1}=Q/(z-E_n)+Q_0+\dots$. Expand $MM^{-1}=1$ with $M=M_0+(z-E_n)M'+\dots$:

$$M_0Q=0,\qquad M_0Q_0+M'Q=1 .$$

Let the columns of $C$ be an orthonormal basis of the $d$-dimensional null space of the Hermitian $M_0$. The first equation gives $Q=Cq$. Multiply the second by $C^\dagger$ from the left; $C^\dagger M_0=0$ leaves $s\,q=C^\dagger$ with $s=C^\dagger M'C$. The right side has rank $d$, so $s$ is invertible and $Q=Cs^{-1}C^\dagger$.

The resolvent identity $G^2=-\partial_zG$ holds for each $k$ with the intermediate integral over one cell, because the integral over all space is a lattice convolution of cell integrals. Compare the coefficients of $(z-E_n)^{-2}$. The left side gives $ZQFQZ^T$ and the right side gives $ZQZ^T$. Linear independence yields $QFQ=Q$, that is $s^{-1}C^\dagger FCs^{-1}=s^{-1}$, or

$$C^\dagger FC=C^\dagger M'C .\tag{14}$$

The residue of $\mathcal G$ is ${\rm Tr}[FQ]={\rm Tr}[s^{-1}C^\dagger FC]=d$, one for each degenerate state. For $d=1$ the Bloch function in the cell is $\psi=Zc/(c^\dagger M'c)^{1/2}$, and (14) says that it is normalised. If, for such a nondegenerate level, $F$ is integrated over only a part of the cell, such as the muffin-tin sphere, the residue is $\int|\psi|^2$ over that part, which is less than one. The argument does not cover energies where $\det t=0$ or $E=|k+K|^2$; (13) holds there through the first route.

### A model without truncation

In one dimension the channels are $j_0=\cos\kappa x$, $j_1=\sin\kappa x$, $H_0=e^{i\kappa|x|}/2i\kappa$ and $H_1=-i\,{\rm sgn}(x)H_0$. For $|x'|>|x|$, $jH^T=e^{i\kappa|x'|}e^{-i\kappa x\,{\rm sgn}x'}/2i\kappa=e^{i\kappa|x-x'|}/2i\kappa=G_0$, and $\lambda=1/2i\kappa$. For sites at $R_n=na$ with $\sigma={\rm sgn}(R_n-R_m)$, $G_0=e^{i\kappa|R_n-R_m|}e^{i\sigma\kappa x}e^{-i\sigma\kappa x'}/2i\kappa$ everywhere in the two cells. Expanding the two exponentials in cosine and sine and summing the geometric series over $n>0$ ($\sigma=-1$) and $n<0$ ($\sigma=+1$),

$$g(k)=\frac1{2i\kappa}\Big[\frac{w_+}{1-w_+}\Pi+\frac{w_-}{1-w_-}\Pi^T\Big],\quad\Pi=\begin{pmatrix}1&i\\-i&1\end{pmatrix},\quad w_\pm=e^{i(\kappa\pm k)a}.$$

To get $m$ and $Z$, carry two independent solutions $\Phi$ across the cell with transfer matrices and match value and slope at both edges to $jP+HQ$, four equations per solution; then $m=PQ^{-1}$ and $Z=\Phi Q^{-1}$. $J$ is carried inward from each edge. Here $m$ and $Z$ are in bohr, $\tau$ in bohr$^{-1}$ and $F$ in bohr$^3$, with bohr$^2={\rm Ry}^{-1}$.

The parameters are round model values: $a=4$ bohr, cell $[-2,2]$ bohr, potential zero except for steps on $[-1,0]$ and $[0,1]$ bohr of 0.2 and 0.6 Ry (A) or 1.2 and 0.8 Ry (B), $c_A=0.6$, $c_B=0.4$, $k=\pi/2a=0.392699$ bohr$^{-1}$. The cells lack mirror symmetry, so the matrices do not commute. Cell integrals use 12-point Gauss-Legendre quadrature on each of the four pieces.

**Pure A.** Root finding on $\det M(k,E)$ gives $E_1=0.3322462$ Ry (4.52 eV) and $E_2=1.5976912$ Ry (21.74 eV); diagonalisation in 301 plane waves gives the same seven digits. With $c$ the null vector and $M'$ from a central difference, both sides of (14) are 9.305385 bohr$^3$ for band 1 and 9.365547 bohr$^3$ for band 2. With $F$ restricted to $[-1,1]$ bohr the residues are 0.415483 and 0.546965, equal to the probabilities in that interval from the plane-wave eigenvectors. At $z=0.30+0.05i$ Ry, (11) gives 4.507199 Ry$^{-1}$. In (13), band 1 supplies $(0.05/\pi)/(0.0322462^2+0.05^2)=4.4961$, band 2 supplies $(0.05/\pi)/(1.2976912^2+0.05^2)=0.0094$, and the remaining plane-wave levels bring the sum to 4.507199 Ry$^{-1}$. At either pole with $\eta=0.001$ Ry, $\pi\eta A=1.000001$; by (13) the excess is $\eta^2\sum_{n'}(E_n-E_{n'})^{-2}$.

**A ring of eight cells.** With periodic closure the zone average runs over $k=2\pi j/8a$, and the true average is a sum over all 256 configurations, each by inversion of a $16\times16$ matrix in (3). Take $z=0.45+0.1i$ Ry and scale the disorder as $V^\alpha\to\bar V+s(V^\alpha-\bar V)$. The largest $|\mathcal G-\mathcal G_{\rm enum}|$ over the eight $k$, in Ry$^{-1}$, is:

| form | $s=0.05$ | $s=0.025$ | exponent |
|---|---|---|---|
| (11) | $1.065\times10^{-6}$ | $6.646\times10^{-8}$ | 4.00 |
| $F^{cc}$ throughout | $9.109\times10^{-3}$ | $2.294\times10^{-3}$ | 1.99 |
| $F^c$ throughout | $6.537\times10^{-3}$ | $1.648\times10^{-3}$ | 1.99 |

The exponent is $\log_2$ of the ratio of the two errors; the orders counted in Part I are attained in this model. At $s=1$ and $k=\pi/2a$ enumeration gives $A=2.0581$ Ry$^{-1}$. Equation (11) gives 2.0656, high by 0.4% of the enumerated value; the shortcuts give 1.3892 (33% low) and 2.1530 (5% high), the latter for $+k$ only, since the $F^c$ shortcut is not even in $k$ here. For an AB pair of neighbours, setting the bracket of (6) to 1 changes $\tau^{01}$ by 6% of its largest element. The real-space CPA with a matrix $\Sigma$, on three-point finite-difference grids of 40 and 80 points per cell extrapolated in $h^2$, differs from (11) by at most $9.2\times10^{-7}$ of its largest value over $k$. Exchanging $D$ and $D^T$ in $F^{cc}$ raises that figure to 1.6.

**The infinite alloy.** Equation (12) was iterated with 256 $k$ points at $\eta=0.01$ Ry for $E=0.10$ to 1.00 Ry in steps of 0.01 Ry. The largest $A$ is at $E=0.38$ Ry, where

$$\tau^{c,00}=\begin{pmatrix}0.3592-1.1268i&0.1064-0.0189i\\0.1064-0.0189i&0.1092-0.0150i\end{pmatrix},$$

$$\tau^c(k)=\begin{pmatrix}-0.7884-2.0009i&-0.0984-0.0005i\\0.3750-0.3018i&0.1177-0.0401i\end{pmatrix},$$

$$F^{cc}=\begin{pmatrix}2.2537+2.6238i&-1.1078-11.0521i\\-1.1078-11.0521i&87.2858+29.9538i\end{pmatrix},$$

$$F^c=\begin{pmatrix}4.8926+4.2587i&-14.7350-7.8658i\\-7.3839-15.7927i&123.9440+26.8635i\end{pmatrix}.$$

The 00 elements $D^A_{00}=0.5922+0.6273i$ and $D^B_{00}=1.6117-0.9409i$ illustrate (7): $0.6\times0.5922+0.4\times1.6117=1.0000$ and $0.6\times0.6273-0.4\times0.9409=0.0000$.

In the first term $F^{cc}$ is symmetric, so the off-diagonal elements of $\tau^c(k)$ enter as their sum $0.2766-0.3023i$. The imaginary parts are $2.2537(-2.0009)+2.6238(-0.7884)=-6.578$, $(-1.1078)(-0.3023)+(-11.0521)(0.2766)=-2.722$ and $87.2858(-0.0401)+29.9538(0.1177)=0.025$. Their sum, $-9.275$, times $-1/\pi$ is 2.952; unrounded matrices give 2.953 Ry$^{-1}$. In the second term $F^c-F^{cc}$ has diagonal elements $2.6389+1.6349i$ and $36.6582-3.0903i$ and off-diagonal sum $-19.9033-1.5543i$. The imaginary parts are $2.6389(-1.1268)+1.6349(0.3592)=-2.386$, $(-19.9033)(-0.0189)+(-1.5543)(0.1064)=0.211$ and $36.6582(-0.0150)+(-3.0903)(0.1092)=-0.887$, in total $-3.063$ from the unrounded products, which gives 0.975 Ry$^{-1}$. The term $-S$ contributes $-0.041$ Ry$^{-1}$. Then

$$A=2.953+0.975-0.041\approx3.886\ {\rm Ry}^{-1}=0.286\ {\rm eV}^{-1}$$

(the rounded terms add to 3.887). The site-diagonal correction is a quarter of the total, and the zone average at this energy is 1.553 Ry$^{-1}$.

A parabola through the three highest points puts the peak at 0.380 Ry (5.18 eV). Linear interpolation gives a full width at half maximum of 0.23 Ry (3.2 eV), which includes the effect of $\eta$. The trapezoidal weight in the window is 0.98. The smallest $A$ in the scan is 0.021 Ry$^{-1}$, whereas the $F^{cc}$ and $F^c$ shortcuts fall to $-0.19$ and $-0.11$ Ry$^{-1}$; at $-k$ the $F^c$ shortcut falls to about $-0.96$ Ry$^{-1}$. All these numbers describe the CPA line. At this disorder and $\eta$ the true average has structure that the single-site step does not resolve. On a finite-difference grid of 8 points per cell, an average over random chains of 3000 cells gives about 4.2, 3.5 and 4.9 Ry$^{-1}$ at $E=0.32$, 0.36 and 0.40 Ry, where the CPA on the same grid gives 2.9, 3.9 and 3.9; the weight in the window is 0.98 in both.

The CPA line is not the broadened level of the mean potential. Plane-wave diagonalisation puts the lowest level at 0.430 Ry for $\bar V$ and at 0.547 Ry for pure B, so the peak lies 0.05 Ry below the virtual-crystal level, toward the level of pure A. A Lorentzian of unit weight and width 0.2344 Ry would have height $2/(\pi\times0.2344)=2.72$ Ry$^{-1}$, against the 3.89 found, so this width cannot be read as the inverse lifetime of one damped Bloch state. The resolvent form $\mathcal G={\rm tr}\,(z-H_k-\Sigma)^{-1}$ says what is needed instead. If $\Sigma$ did not depend on energy, $\mathcal G$ would be a sum of terms $1/(z-\varepsilon_n)$ with fixed complex $\varepsilon_n$, each a Lorentzian of unit weight, and the higher levels lie too far above the line to supply the missing height. The mismatch of height and width therefore shows that $\Sigma$ changes with energy across the line. The shift of the peak alone does not show this, since a constant $\Sigma$ can also lower a level.

Numbers in the example were calculated in double precision.
